**Band-edge error: straight-line extrapolation against a density-of-states fit**

A square-root valence edge at binding energy Ev, broadened by a Gaussian of standard deviation sigma, has its steepest point at Ev + xm·sigma, and the tangent there meets the background at Ev − xm·sigma, with xm = 0.765. The program asserts this from the convolution integral, and asserts that 400 random weighted line fits all cross the background at or beyond that distance into the gap. It also asserts that the Poisson likelihood fit is unbiased within its sampling error, that its scatter agrees with the predicted standard error, and that its response to a wrong sigma agrees with full refits. For a full width at half maximum of 0.50 eV, the line errs by −0.184 eV, while the fit has a mean error of −0.05 meV and a scatter of 3.65 meV. With a silicon density of states from an empirical pseudopotential, the square-root fit to all channels up to 1.50 eV is itself biased by 0.103 eV, and the line's error changes sign with the fitting window. Fitting the computed density of states removes that bias when the template is right. An assumed cross-section slope of 20% per eV, absent from the template, shifts the fitted edge by 35 meV.

## Check in Python

```python
"""Band-edge error of two ways to read a photoemission valence edge.

Result under test: a square-root edge A*sqrt(E - Ev), broadened by a Gaussian
of standard deviation sigma, has its steepest point at Ev + xm*sigma, and the
tangent there meets the background at Ev - xm*sigma. Without noise and
with the background known, no straight-line fit to this edge comes closer to Ev.
A fit of the broadened density of states (DOS) is unbiased if its shape and
sigma are right; for small errors in them, its bias follows from linear response.

E: binding energy (eV), growing into the band.  Ev: valence edge.
F(x): broadened square root for sigma = 1, x = (E - Ev)/sigma.
Silicon DOS: local empirical pseudopotential, no spin-orbit coupling.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, hyp1f1

rng = np.random.default_rng(7)
F_AT_0 = 2**-0.25 * gamma(0.75) / np.sqrt(2 * np.pi)
SLOPE_AT_0 = 0.5 * 2**-0.75 * gamma(0.25) / np.sqrt(2 * np.pi)


def F(x):
    z = -x * x / 2
    return F_AT_0 * hyp1f1(-0.25, 0.5, z) + SLOPE_AT_0 * x * hyp1f1(0.25, 1.5, z)


def F_slope(x):
    z = -x * x / 2
    return (SLOPE_AT_0 * hyp1f1(0.25, 0.5, z)
            + 0.5 * F_AT_0 * x * hyp1f1(0.75, 1.5, z))


def convolved_sqrt(e, width):
    """Convolution integral from its definition, with depth t = s**2."""
    e = np.atleast_1d(np.asarray(e, float))
    s = np.linspace(0, np.sqrt(max(e.max(), 0) + 10 * width), 4001)
    g = np.exp(-0.5 * ((e[:, None] - s**2) / width)**2)
    g /= width * np.sqrt(2 * np.pi)
    return (2 * s**2 * g).sum(axis=1) * (s[1] - s[0])


# ---- universal edge function and its steepest tangent ----
x_test = np.linspace(-7.5, 7.5, 61)
assert np.max(abs(F(x_test) - convolved_sqrt(x_test, 1.0))) < 1e-7
h = 1e-3


def numeric_slope(x):
    lo, hi = convolved_sqrt([x - h, x + h], 1.0)
    return (hi - lo) / (2 * h)


for x in (-2.0, -0.5, 0.6, 2.5):
    lo, mid, hi = convolved_sqrt([x - h, x, x + h], 1.0)
    curvature = (hi - 2 * mid + lo) / h**2
    assert abs(numeric_slope(x) - F_slope(x)) < 1e-5
    assert abs(curvature - (F(x) / 2 - x * F_slope(x))) < 1e-5

xm = brentq(lambda x: F(x) / 2 - x * F_slope(x), 0.1, 2.0)
steepest = minimize_scalar(lambda x: -numeric_slope(x), bounds=(0, 2),
                           method="bounded", options={"xatol": 1e-9}).x
intercept = steepest - convolved_sqrt(steepest, 1.0)[0] / numeric_slope(steepest)
assert abs(steepest - xm) < 1e-4
assert abs(intercept + xm) < 1e-4

# Any positively weighted straight-line fit must cross zero at or below -xm.
crossings = []
for _ in range(400):
    start, width = rng.uniform(-2, 4), rng.uniform(0.2, 5)
    x = np.linspace(start, start + width, 25)
    b, a = np.polyfit(x, convolved_sqrt(x, 1.0), 1, w=rng.uniform(0.2, 1, 25))
    crossings.append(-a / b)
best_crossing = max(crossings)
assert best_crossing <= -xm + 1e-6

# ---- simulated spectrum and the two estimators ----
fwhm = 0.50
sigma = fwhm / np.sqrt(8 * np.log(2))
Ev, amplitude, background = 0.50, 4000.0, 100.0
channel = 0.05
E = np.round(np.arange(-1.0, 1.5 + channel / 2, channel), 10)
gap = E < -0.19
near_window = (E > 0.44) & (E < 0.91)
deep_window = E > 0.99


def line_edge(counts, window):
    slope, offset = np.polyfit(E[window], counts[window], 1)
    return (counts[gap].mean() - offset) / slope


def sqrt_shape(e):
    x = e / sigma
    return np.sqrt(sigma) * F(x), F_slope(x) / np.sqrt(sigma)


def fit_edge(counts, shape):
    """Poisson maximum likelihood; returns edge, standard error, chi-square."""
    edge, base = line_edge(counts, near_window), counts[gap].mean()
    amp = (counts[-1] - base) / shape(E[-1:] - edge)[0][0]
    for _ in range(200):
        value, slope = shape(E - edge)
        mean = np.maximum(amp * value + base, 1.0)
        J = np.column_stack([-amp * slope, value, np.ones_like(E)])
        fisher = J.T @ (J / mean[:, None])
        step = np.linalg.solve(fisher, J.T @ ((counts - mean) / mean))
        edge += np.clip(step[0], -0.1, 0.1)
        amp += step[1]
        base += step[2]
        if abs(step[0]) < 1e-8:
            break
    assert abs(step[0]) < 1e-6, "fit did not converge"
    error = np.sqrt(np.linalg.inv(fisher)[0, 0])
    return edge, error, np.sum((counts - mean)**2 / mean)


def sqrt_counts(width=sigma, shift=0.0):
    return amplitude * convolved_sqrt(E - Ev - shift, width) + background


clean = sqrt_counts()
line_bias = line_edge(clean, near_window) - Ev
fit_clean, fit_error, _ = fit_edge(clean, sqrt_shape)
assert abs(fit_clean - Ev) < 1e-5
assert line_bias < -xm * sigma + 1e-3

trials = 600
lines, fits = np.empty(trials), np.empty(trials)
for n in range(trials):
    noisy = rng.poisson(clean).astype(float)
    lines[n] = line_edge(noisy, near_window) - Ev
    fits[n] = fit_edge(noisy, sqrt_shape)[0] - Ev
assert abs(fits.mean()) < 5 * fit_error / np.sqrt(trials)
assert abs(fits.std() / fit_error - 1) < 0.12
assert abs(lines.mean() - line_bias) < 5 * lines.std() / np.sqrt(trials) + 1e-3

# Linear response of the fitted edge to a wrong sigma, against full refits.
value, slope = sqrt_shape(E - Ev)
J = np.column_stack([-amplitude * slope, value, np.ones_like(E)])
x = (E - Ev) / sigma
d_sigma = amplitude / np.sqrt(sigma) * (F(x) / 2 - x * F_slope(x))
response = np.linalg.solve(J.T @ (J / clean[:, None]), J.T @ (d_sigma / clean))[0]
ds = 0.02 * sigma
refit = (fit_edge(sqrt_counts(sigma + ds), sqrt_shape)[0]
         - fit_edge(sqrt_counts(sigma - ds), sqrt_shape)[0]) / (2 * ds)
assert abs(refit - response) < 0.02

# ---- silicon density of states from an empirical pseudopotential ----
lattice_nm = 0.543
rydberg_eV = const.value("Rydberg constant times hc in eV")
form_factor_Ry = {3: -0.21, 8: 0.04, 11: 0.08}
kinetic = (const.hbar * 2 * np.pi / (lattice_nm * 1e-9))**2 / (2 * const.m_e * const.e)
r = range(-4, 5)
G = np.array([(i, j, k) for i in r for j in r for k in r
              if i % 2 == j % 2 == k % 2 and i * i + j * j + k * k <= 20])
dG = G[:, None, :] - G[None, :, :]
dG2 = (dG**2).sum(axis=2)
potential = np.zeros(dG2.shape)
for g2, v in form_factor_Ry.items():
    potential += np.where(dG2 == g2, v * rydberg_eV, 0.0)
potential *= np.cos(np.pi / 4 * dG.sum(axis=2))


def bands(k):
    return np.linalg.eigvalsh(
        potential + np.diag(kinetic * ((G + np.asarray(k))**2).sum(axis=1)))


at_gamma = bands((0, 0, 0))
vbm = at_gamma[3]
assert at_gamma[3] - at_gamma[1] < 1e-6
band_gap = min(bands((q, 0, 0))[4] for q in np.linspace(0, 1, 41)) - vbm
assert 0.4 < band_gap < 1.6


def valence_depths(mesh):
    """Depths below the band top and weights; k in the first Brillouin zone."""
    depth, weight = [], []
    for i in range(mesh):
        for j in range(i, mesh):
            for k in range(j, mesh):
                if i + j + k + 1.5 > 1.5 * mesh:
                    continue
                copies = {3: 6, 2: 3, 1: 1}[len({i, j, k})]
                q = (np.array([i, j, k]) + 0.5) / mesh
                depth.extend(vbm - bands(q)[:4])
                weight.extend([copies / mesh**3] * 4)
    return np.array(depth), np.array(weight)


def dos_shape(depth, weight, width=sigma):
    keep = depth < 5.0
    t, w = depth[keep], weight[keep]

    def shape(e):
        u = (e[:, None] - t) / width
        g = w * np.exp(-u * u / 2) / (width * np.sqrt(2 * np.pi))
        return g.sum(axis=1), (-u / width * g).sum(axis=1)
    return shape


depth, weight = valence_depths(24)
coarse_depth, coarse_weight = valence_depths(16)
assert depth.min() > 0
exponent = np.log2(weight[depth < 1.0].sum() / weight[depth < 0.5].sum())
assert exponent > 1.5
silicon = dos_shape(depth, weight)
scale = amplitude / silicon(E[-1:] - Ev)[0][0]


def silicon_counts(shape):
    return scale * shape(E - Ev)[0] + background


si_clean = silicon_counts(silicon)
si_line_near = line_edge(si_clean, near_window) - Ev
si_line_deep = line_edge(si_clean, deep_window) - Ev
si_sqrt, _, si_chi2 = fit_edge(si_clean, sqrt_shape)
_, si_error, _ = fit_edge(si_clean, silicon)
mesh_bias = fit_edge(si_clean, dos_shape(coarse_depth, coarse_weight))[0] - Ev
assert abs(mesh_bias) < 0.01
si_noisy = np.array([fit_edge(rng.poisson(si_clean).astype(float), silicon)[0]
                     for _ in range(200)]) - Ev
assert abs(si_noisy.mean()) < 5 * si_error / np.sqrt(200)
assert abs(si_noisy.std() / si_error - 1) < 0.25
blurred = silicon_counts(dos_shape(depth, weight, 1.05 * sigma))
si_sigma_bias = fit_edge(blurred, silicon)[0] - Ev
cross_slope = 0.20
tilted = silicon_counts(dos_shape(depth, weight * (1 + cross_slope * depth)))
si_tilt_bias = fit_edge(tilted, silicon)[0] - Ev

# ---- smaller neglected effects, sized with the square-root model ----
split_off = 0.044
split = (2 * sqrt_counts() + sqrt_counts(shift=split_off)) / 3
split_bias = fit_edge(split, sqrt_shape)[0] - Ev
field_MV_cm, escape_nm = 0.10, 3.0
drop = field_MV_cm * 1e8 * escape_nm * 1e-9
nodes, node_weights = np.polynomial.laguerre.laggauss(12)
bent = sum(w * sqrt_counts(shift=drop * z) for z, w in zip(nodes, node_weights))
bend_bias = fit_edge(bent, sqrt_shape)[0] - Ev
assert abs(bend_bias - drop) < 0.3 * drop
kT = const.k * 300 / const.e
holes = 1 / (1 + np.exp(Ev / kT))
oxide_fwhm = 0.80
offset_error = -xm * (oxide_fwhm - fwhm) / np.sqrt(8 * np.log(2))

print(f"F(0) = {F_AT_0:.5f}, F'(0) = {SLOPE_AT_0:.5f}")
print(f"steepest point xm = {xm:.5f} (units of sigma)")
print(f"F(xm) = {F(xm):.5f}, F'(xm) = {F_slope(xm):.5f}")
print(f"tangent intercept, from convolution = {intercept:.5f} sigma")
print(f"best of {len(crossings)} random line fits = {best_crossing:.5f} sigma")
print(f"xm*sigma/FWHM = {xm / np.sqrt(8 * np.log(2)):.4f}")
print(f"FWHM = {fwhm:.2f} eV, sigma = {sigma:.4f} eV")
print(f"true edge = {Ev:.2f} eV, channel = {channel:.2f} eV")
print(f"channels = {len(E)}, from {E[0]:.2f} to {E[-1]:.2f} eV")
print(f"A = {amplitude:.0f} counts/eV^0.5, B = {background:.0f} counts")
print(f"line window {E[near_window][0]:.2f} to {E[near_window][-1]:.2f} eV")
print(f"background window up to {E[gap][-1]:.2f} eV")
print(f"steepest-tangent error = {-xm * sigma:.4f} eV")
print(f"line error, no noise = {line_bias:.4f} eV")
print(f"line error, {trials} spectra: mean {lines.mean():.4f} eV")
print(f"line scatter = {1e3 * lines.std():.2f} meV")
print(f"DOS fit error, mean = {1e3 * fits.mean():.2f} meV")
print(f"DOS fit scatter = {1e3 * fits.std():.2f} meV")
print(f"DOS fit scatter, predicted = {1e3 * fit_error:.2f} meV")
print(f"d(edge)/d(sigma), formula = {response:.4f}")
print(f"d(edge)/d(sigma), refits = {refit:.4f}")
print(f"edge bias, true sigma 5% larger (linear estimate) = {50 * response * sigma:.2f} meV")
print(f"Si lattice constant = {lattice_nm:.3f} nm, plane waves = {len(G)}")
print("Si form factors (Ry), |G|^2 = 3, 8, 11:", *form_factor_Ry.values())
print(f"Si model band gap = {band_gap:.2f} eV")
print(f"Si state-count exponent, 0.5 to 1 eV, on this k mesh = {exponent:.1f} (sqrt edge: 1.5)")
print(f"Si line error, near window = {si_line_near:.3f} eV")
print(f"Si deep window {E[deep_window][0]:.2f} to {E[deep_window][-1]:.2f} eV")
print(f"Si line error, deep window = {si_line_deep:.3f} eV")
print(f"Si sqrt-fit error = {si_sqrt - Ev:.3f} eV")
print(f"Si sqrt-fit misfit chi2, no noise = {si_chi2:.0f}")
print(f"degrees of freedom = {len(E) - 3}")
print(f"Si computed-DOS fit: mean error = {1e3 * si_noisy.mean():.2f} meV")
print(f"Si computed-DOS fit: scatter = {1e3 * si_noisy.std():.2f} meV")
print(f"Si computed-DOS fit: predicted = {1e3 * si_error:.2f} meV")
print(f"  bias, true sigma 5% larger = {1e3 * si_sigma_bias:.1f} meV")
print(f"  bias, cross-section +{cross_slope:.2f} per eV = {1e3 * si_tilt_bias:.1f} meV")
print(f"  bias, coarser k mesh = {1e3 * mesh_bias:.2f} meV")
print(f"spin-orbit splitting (rough) = {1e3 * split_off:.0f} meV")
print(f"  bias of sqrt fit = {1e3 * split_bias:.1f} meV")
print(f"field {field_MV_cm:.2f} MV/cm, escape depth {escape_nm:.1f} nm (rough)")
print(f"  mean band bending = {1e3 * drop:.1f} meV")
print(f"  bias of sqrt fit = {1e3 * bend_bias:.1f} meV")
print(f"hole occupation at edge, 300 K = {holes:.1e}")
print(f"oxide FWHM (assumed) = {oxide_fwhm:.2f} eV")
print(f"  tangent error left in offset = {offset_error:.3f} eV")
print("all good")
```

Running it gives:

```
F(0) = 0.41109, F'(0) = 0.43002
steepest point xm = 0.76495 (units of sigma)
F(xm) = 0.78112, F'(xm) = 0.51057
tangent intercept, from convolution = -0.76495 sigma
best of 400 random line fits = -0.76798 sigma
xm*sigma/FWHM = 0.3248
FWHM = 0.50 eV, sigma = 0.2123 eV
true edge = 0.50 eV, channel = 0.05 eV
channels = 51, from -1.00 to 1.50 eV
A = 4000 counts/eV^0.5, B = 100 counts
line window 0.45 to 0.90 eV
background window up to -0.20 eV
steepest-tangent error = -0.1624 eV
line error, no noise = -0.1838 eV
line error, 600 spectra: mean -0.1837 eV
line scatter = 6.98 meV
DOS fit error, mean = -0.05 meV
DOS fit scatter = 3.65 meV
DOS fit scatter, predicted = 3.47 meV
d(edge)/d(sigma), formula = -0.6970
d(edge)/d(sigma), refits = -0.6970
edge bias, true sigma 5% larger (linear estimate) = -7.40 meV
Si lattice constant = 0.543 nm, plane waves = 113
Si form factors (Ry), |G|^2 = 3, 8, 11: -0.21 0.04 0.08
Si model band gap = 0.82 eV
Si state-count exponent, 0.5 to 1 eV, on this k mesh = 1.8 (sqrt edge: 1.5)
Si line error, near window = -0.156 eV
Si deep window 1.00 to 1.50 eV
Si line error, deep window = 0.047 eV
Si sqrt-fit error = 0.103 eV
Si sqrt-fit misfit chi2, no noise = 432
degrees of freedom = 48
Si computed-DOS fit: mean error = -0.12 meV
Si computed-DOS fit: scatter = 5.14 meV
Si computed-DOS fit: predicted = 5.48 meV
  bias, true sigma 5% larger = -8.2 meV
  bias, cross-section +0.20 per eV = 34.8 meV
  bias, coarser k mesh = 0.02 meV
spin-orbit splitting (rough) = 44 meV
  bias of sqrt fit = 14.0 meV
field 0.10 MV/cm, escape depth 3.0 nm (rough)
  mean band bending = 30.0 meV
  bias of sqrt fit = 28.5 meV
hole occupation at edge, 300 K = 4.0e-09
oxide FWHM (assumed) = 0.80 eV
  tangent error left in offset = -0.097 eV
all good
```
